# Why Nuclear Stopping Stays Finite When the Collision Cross Section Diverges: verification in Python

```python
# RESULT UNDER TEST: a repulsion K/r^s gives, for soft classical collisions,
# sigma(recoil > T) = A (T/Tm)^(-m), m = 1/s. The moment M_n = int T^n dsigma
# converges at T -> 0 only if n > m: the collision count M_0 diverges, while
# stopping M_1 and straggling M_2 are finite for 0 < m < 1.
# Symbols: p impact parameter, T recoil energy, Tm largest recoil, E ion energy,
# Ec centre-of-mass energy, theta centre-of-mass deflection, chi eikonal phase.
# Units: eV and nm unless a label says otherwise.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma, k0, k1, j0, erfcinv

nodes, weights = np.polynomial.legendre.leggauss(80)
phi = np.pi / 4 * (nodes + 1)
phi_weights = np.pi / 4 * weights


def deflection(potential, p, Ec, r_upper):
    """Classical deflection from the full orbit integral."""
    r0 = brentq(lambda r: 1 - potential(r) / Ec - (p / r)**2, p, r_upper,
                xtol=1e-17, rtol=4 * np.finfo(float).eps)
    u = np.sin(phi)
    radial = 1 - potential(r0 / u) / Ec - (p * u / r0)**2
    return np.pi - 2 * p / r0 * np.sum(phi_weights * np.cos(phi) / np.sqrt(radial))


def area_integral(f, p_low, p_high, count):
    """Integral of f(p) 2 pi p dp, with Gauss points in ln p."""
    x, w = np.polynomial.legendre.leggauss(count)
    half = 0.5 * np.log(p_high / p_low)
    p = p_low * np.exp(half * (x + 1))
    return half * np.sum(w * 2 * np.pi * p**2 * np.array([f(v) for v in p]))


def soft_factor(s):
    return np.sqrt(np.pi) * gamma((s + 1) / 2) / gamma(s / 2)


# --- Soft-collision law and shell ratios, from full orbits (K = Ec = 1) ---
shell_ratios = {}
for s in (1, 2, 3, 4):
    def t_orbit(p, s=s):
        return np.sin(deflection(lambda r: r**(-float(s)), p, 1.0, p + 2) / 2)**2
    p1 = (soft_factor(s) / 3e-3)**(1 / s)
    A_unit = np.pi * (soft_factor(s) / 2)**(2 / s)
    assert abs(A_unit * t_orbit(p1)**(-1 / s) / (np.pi * p1**2) - 1) < 5e-3
    for n in (0, 1, 2):
        near = area_integral(lambda p: t_orbit(p)**n, p1, 2 * p1, 12)
        far = area_integral(lambda p: t_orbit(p)**n, 2 * p1, 4 * p1, 12)
        shell_ratios[s, n] = far / near
        assert abs(far / near / 2.0**(2 - 2 * s * n) - 1) < 0.02

# --- Moments and omitted shares, integrated over impact parameter ---
for m in (0.25, 0.5, 0.75):
    for n in (1, 2):
        def t_power(p):
            return p**(-2 / m)
        whole = quad(lambda p: t_power(p)**n * 2 * np.pi * p, 1, np.inf)[0]
        p_cut = 0.05**(-m / 2)
        soft = quad(lambda p: t_power(p)**n * 2 * np.pi * p, p_cut, np.inf)[0]
        assert abs(whole / (np.pi * m / (n - m)) - 1) < 1e-6
        assert abs(soft / whole / 0.05**(n - m) - 1) < 1e-5

# --- Quantum count: shells of 2(1 - cos chi) for phases of K/r^s ---
for s in (2, 3, 4):
    def count_density(p):
        chi = 2 * quad(lambda z: (p * p + z * z)**(-s / 2), 0, np.inf,
                       epsabs=0, epsrel=1e-9)[0]
        return 4 * np.sin(chi / 2)**2
    ratio = (area_integral(count_density, 200, 400, 8)
             / area_integral(count_density, 100, 200, 8))
    assert abs(ratio / 2.0**(4 - 2 * s) - 1) < 0.01

# --- Quantum and classical transverse momentum moments, smooth test phase ---
x, w = np.polynomial.legendre.leggauss(200)
b, wb = 4 * (x + 1), 4 * w
q, wq = 10 * (x + 1), 10 * w
chi = 3 * np.exp(-b**2 / 2)
amplitude = j0(np.outer(q, b)) @ (wb * b * (np.exp(1j * chi) - 1))
quantum_count = np.sum(wq * q * abs(amplitude)**2)
quantum_q2 = np.sum(wq * q**3 * abs(amplitude)**2)
assert abs(quantum_count / np.sum(wb * b * 2 * (1 - np.cos(chi))) - 1) < 1e-5
assert abs(quantum_q2 / np.sum(wb * b * (b * chi)**2) - 1) < 1e-5

# --- Arsenic in amorphous silicon ---
Z1, Z2, M1, M2 = 33, 14, 74.92, 28.09
E, density, layer = 50e3, 50.0, 1.0
e2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
bohr = sc.physical_constants['Bohr radius'][0] * 1e9
Ec = E * M2 / (M1 + M2)
Tm = 4 * M1 * M2 / (M1 + M2)**2 * E
charge = Z1 * Z2 * e2
a = 0.8854 * bohr / (Z1**0.23 + Z2**0.23)
coef = np.array([0.1818, 0.5099, 0.2802, 0.02817])
decay = np.array([3.2, 0.9423, 0.4029, 0.2016]) / a


def zbl(r):
    return charge / r * sum(c * np.exp(-d * r) for c, d in zip(coef, decay))


def zbl_soft_angle(p):
    return charge / Ec * np.sum(coef * decay * k1(decay * p))


def zbl_recoil(p):
    if p < 0.25:
        angle = deflection(zbl, p, Ec, p + 2 * charge / Ec)
    else:
        angle = zbl_soft_angle(p)
    return Tm * np.sin(angle / 2)**2


def zbl_impact(T):
    return np.exp(brentq(lambda y: np.log(zbl_recoil(np.exp(y)) / T),
                         np.log(1e-5), np.log(6.0)))


def zbl_moment(n, p_low=1e-6):
    return area_integral(lambda p: zbl_recoil(p)**n, p_low, 2.0, 120)


full_angle = deflection(zbl, 0.2, Ec, 0.2 + 2 * charge / Ec)
assert abs(full_angle / zbl_soft_angle(0.2) - 1) < 0.01

# Inverse-square potential that touches the screened one from above
touch = minimize_scalar(lambda r: -r * r * zbl(r), bounds=(0.003, 0.06),
                        method='bounded', options={'xatol': 1e-10})
r_touch, K = touch.x, -touch.fun
r_grid = np.geomspace(1e-4, 1, 2000)
assert np.all(K / r_grid**2 >= zbl(r_grid) * (1 - 1e-7))
m = 0.5
A = np.pi * (soft_factor(2) * K / (2 * Ec))**(2 * m)
S = A * m / (1 - m) * Tm
W = A * m / (2 - m) * Tm**2

# Full inverse-square orbits against their closed angle, then their moments
kappa = K / Ec


def inverse_square_angle(p):
    return np.pi * (1 - 1 / np.sqrt(1 + kappa / p**2))


for p in (0.003, 0.01, 0.05):
    orbit = deflection(lambda r: K / r**2, p, Ec, p + 2 * np.sqrt(kappa))
    assert abs(orbit / inverse_square_angle(p) - 1) < 1e-6
inverse_square = [area_integral(
    lambda p: (Tm * np.sin(inverse_square_angle(p) / 2)**2)**n,
    1e-6, 1e3, 200) for n in (1, 2)]
assert abs(inverse_square[0] / S - 1) < 0.1

# Screened-potential moments, against the published ZBL stopping fit
S_zbl, W_zbl = zbl_moment(1), zbl_moment(2)
eps = a * Ec / charge
reduced = np.log(1 + 1.1383 * eps) / (
    2 * (eps + 0.01321 * eps**0.21226 + 0.19593 * eps**0.5))
S_fit = 4 * np.pi * a * charge * M1 / (M1 + M2) * reduced
assert abs(S_zbl / S_fit - 1) < 0.06

# Screened classical count grows as the square of a logarithm
growth = (zbl_impact(1e-30) - zbl_impact(1e-20)) / np.log(1e10)
assert abs(growth * 2 * decay[-1] - 1) < 0.05

# --- Random power-law energy loss in the layer: explicit sampling of collisions ---
rng = np.random.default_rng(7)
trials, T_sample = 200000, 0.1
w_max = np.sqrt(Tm / T_sample)
hits = rng.poisson(density * layer * A * (w_max - 1), trials)
recoils = Tm / rng.uniform(1, w_max, hits.sum())**2
loss = np.bincount(np.repeat(np.arange(trials), hits), weights=recoils,
                   minlength=trials)
mean_loss = density * layer * S
spread = np.sqrt(density * layer * W)
strength = density * layer * A
levy_scale = np.pi / 2 * strength**2 * Tm
median_loss = levy_scale / (2 * erfcinv(0.5 * np.exp(-strength))**2)
omitted_mean = mean_loss * np.sqrt(T_sample / Tm)
sample_median = np.median(loss) + omitted_mean
# Tolerances are several standard errors of this heavy-tailed sample
assert abs(loss.mean() / mean_loss - 1) < 0.04
assert abs(loss.var() / spread**2 - 1) < 0.08
assert abs(sample_median / median_loss - 1) < 0.03

# --- Sizes of neglected effects ---
speed = np.sqrt(2 * E * sc.e / (M1 * sc.atomic_mass))
hbar_v = sc.hbar * speed / sc.e * 1e9
v_bohr = sc.alpha * sc.c
S_el = (8 * np.pi * e2 * bohr * Z1**(7 / 6) * Z2
        / (Z1**(2 / 3) + Z2**(2 / 3))**1.5 * speed / v_bohr)


def zbl_phase(p):
    return 2 * charge / hbar_v * sum(c * k0(d * p) for c, d in zip(coef, decay))


p_grid = (np.arange(400000) + 0.5) * 2.0 / 400000
sigma_q = np.sum(4 * np.pi * p_grid * (1 - np.cos(zbl_phase(p_grid)))) * 2.0 / 400000
p_q = brentq(lambda p: zbl_phase(p) - 1, 0.01, 2)
T_q = zbl_recoil(p_q)
p_share = np.sqrt(density**(-2 / 3) / np.pi)
T_share = Tm * (A / (np.pi * p_share**2))**2
T_disp = 15.0
T_heat = sc.k * 300 / sc.e
assert zbl_moment(1, p_q) / S_zbl < 1e-3

print(f"Ion energy {E/1e3:.0f} keV; masses {M1}, {M2} u; Z {Z1}, {Z2}")
print(f"Atomic density {density:.0f} nm^-3; layer {layer:.0f} nm")
print(f"Centre-of-mass energy {Ec/1e3:.3f} keV; largest recoil {Tm/1e3:.3f} keV")
print(f"Screening length {a:.5f} nm; reduced energy {eps:.4f}")
print(f"Touching radius {r_touch:.5f} nm; K {K:.4f} eV nm^2")
print(f"Area constant A {A:.4e} nm^2")
print(f"Power law: M1 {S:.3f} eV nm^2 = {S*1e-14:.3e} eV cm^2")
print(f"Power law: M2 {W:.4e} eV^2 nm^2")
print(f"Power-law nuclear stopping {density*S:.1f} eV/nm")
print(f"Full inverse-square / power law: M1 {inverse_square[0]/S:.4f},"
      f" M2 {inverse_square[1]/W:.4f}")
print(f"ZBL orbits: M1 {S_zbl:.3f} eV nm^2, M2 {W_zbl:.4e} eV^2 nm^2")
print(f"ZBL orbits: stopping {density*S_zbl:.1f} eV/nm; fit {density*S_fit:.1f} eV/nm")
print("Distant-shell ratios (outer/inner, p doubled) for n = 0, 1, 2:")
for s in (1, 2, 3, 4):
    print(f"  s={s}: " + ", ".join(f"{shell_ratios[s, n]:.3e}" for n in (0, 1, 2)))
print("Cutoff eV | collisions per nm: power, ZBL | power-law omitted M1 %, omitted M2 %")
for T in (1000.0, 10.0, 0.1, 0.001):
    n_power = density * A * (np.sqrt(Tm / T) - 1)
    n_zbl = density * np.pi * zbl_impact(T)**2
    print(f"  {T:g} | {n_power:.4f}, {n_zbl:.4f} |"
          f" {100*(T/Tm)**0.5:.4f}, {100*(T/Tm)**1.5:.3e}")
print(f"Power law: half of M1 comes from T above {0.5**(1/(1-m)):.3f} Tm;"
      f" half of M2 from above {0.5**(1/(2-m)):.3f} Tm")
print(f"Power-law layer loss: mean {mean_loss:.1f} eV, standard deviation {spread:.1f} eV,"
      f" median {median_loss:.1f} eV")
print(f"Sampled power-law loss: mean {loss.mean():.1f} eV, standard deviation"
      f" {loss.std():.1f} eV, median {sample_median:.1f} eV")
print(f"Mean power-law layer loss / ion energy {100*mean_loss/E:.2f} %")
print(f"Electronic stopping estimate {density*S_el:.1f} eV/nm"
      f" ({100*S_el/S:.1f} % of power-law nuclear)")
print(f"Rough displacement threshold {T_disp:.0f} eV: M1 share below it, power"
      f" {100*np.sqrt(T_disp/Tm):.3f} %, ZBL"
      f" {100*zbl_moment(1, zbl_impact(T_disp))/S_zbl:.3f} %")
print(f"One-atom area radius {p_share:.4f} nm; power-law recoil there {T_share:.3f} eV")
print(f"M1 share outside it: power {100*np.sqrt(T_share/Tm):.3f} %,"
      f" ZBL {100*zbl_moment(1, p_share)/S_zbl:.3f} %")
print(f"Thermal energy at 300 K {T_heat:.4f} eV; power-law M1 share below it"
      f" {100*np.sqrt(T_heat/Tm):.4f} %")
print(f"ZBL eikonal total cross section {sigma_q:.4f} nm^2")
print(f"Phase is 1 rad at p {p_q:.4f} nm; classical recoil there {T_q:.3e} eV")
print(f"ZBL M1 share outside that p {100*zbl_moment(1, p_q)/S_zbl:.3e} %")
print("verified")
```

Running it gives:

```
Ion energy 50 keV; masses 74.92, 28.09 u; Z 33, 14
Atomic density 50 nm^-3; layer 1 nm
Centre-of-mass energy 13.635 keV; largest recoil 39.666 keV
Screening length 0.01151 nm; reduced energy 0.2359
Touching radius 0.01881 nm; K 3.4496 eV nm^2
Area constant A 6.2425e-04 nm^2
Power law: M1 24.762 eV nm^2 = 2.476e-13 eV cm^2
Power law: M2 3.2740e+05 eV^2 nm^2
Power-law nuclear stopping 1238.1 eV/nm
Full inverse-square / power law: M1 1.0125, M2 1.0212
ZBL orbits: M1 24.386 eV nm^2, M2 3.4490e+05 eV^2 nm^2
ZBL orbits: stopping 1219.3 eV/nm; fit 1221.4 eV/nm
Distant-shell ratios (outer/inner, p doubled) for n = 0, 1, 2:
  s=1: 4.000e+00, 1.000e+00, 2.500e-01
  s=2: 4.000e+00, 2.503e-01, 1.568e-02
  s=3: 4.000e+00, 6.265e-02, 9.824e-04
  s=4: 4.000e+00, 1.567e-02, 6.153e-05
Cutoff eV | collisions per nm: power, ZBL | power-law omitted M1 %, omitted M2 %
  1000 | 0.1654, 0.1665 | 15.8778, 4.003e-01
  10 | 1.9346, 1.0264 | 1.5878, 4.003e-04
  0.1 | 19.6269, 3.4366 | 0.1588, 4.003e-07
  0.001 | 196.5500, 8.7177 | 0.0159, 4.003e-10
Power law: half of M1 comes from T above 0.250 Tm; half of M2 from above 0.630 Tm
Power-law layer loss: mean 1238.1 eV, standard deviation 4046.0 eV, median 124.3 eV
Sampled power-law loss: mean 1242.6 eV, standard deviation 4057.8 eV, median 124.2 eV
Mean power-law layer loss / ion energy 2.48 %
Electronic stopping estimate 201.2 eV/nm (16.3 % of power-law nuclear)
Rough displacement threshold 15 eV: M1 share below it, power 1.945 %, ZBL 0.455 %
One-atom area radius 0.1531 nm; power-law recoil there 2.847 eV
M1 share outside it: power 0.847 %, ZBL 0.006 %
Thermal energy at 300 K 0.0259 eV; power-law M1 share below it 0.0807 %
ZBL eikonal total cross section 0.5123 nm^2
Phase is 1 rad at p 0.2614 nm; classical recoil there 3.139e-04 eV
ZBL M1 share outside that p 5.494e-05 %
verified
```
